Why Two Coupled Dangling Bonds Split Unequally About Their On-Site Energy

**The argument under review**

The manuscript considers two equivalent silicon dangling bonds facing each other across a defect in SiO2. Their orbitals a and b have on-site energy zero, coupling −1 eV and overlap 0.2. The authors reason as follows. The Hamiltonian matrix has zeros on its diagonal, so its trace is zero and the two levels must add to zero. The overlap affects only the normalisation, which cannot favour one level over the other. The levels are therefore placed at −1 and +1 eV, and filling both with four electrons is said to cost no energy.

The trace argument holds for orthonormal orbitals, and these orbitals are not orthogonal. The normalisation, far from being neutral, treats the two levels differently. I set out the calculation in full, because the correction also changes what may be called the "on-site energy" and the "coupling".

**The levels with overlap retained**

Let a and b be real and normalised, and let a symmetry operation of the pair exchange them. Define

α = ⟨a|H|a⟩ = ⟨b|H|b⟩, β = ⟨a|H|b⟩, S = ⟨a|b⟩, with 0 < S < 1.

Here H is the one-electron Hamiltonian of the complete pair. Write the state as ψ = c_a a + c_b b and project Hψ = Eψ first on a, then on b:

(α − E) c_a + (β − ES) c_b = 0

(β − ES) c_a + (α − E) c_b = 0

The energy appears off the diagonal because ⟨a|ψ⟩ = c_a + S c_b contains both coefficients. A nonzero solution requires a vanishing determinant:

(α − E)² = (β − ES)².

Taking the square root gives two cases. If α − E = −(β − ES), then α + β = E(1 + S), and the first equation gives c_a = c_b. If α − E = β − ES, then α − β = E(1 − S), and c_a = −c_b. Hence

E₊ = (α + β)/(1 + S), E₋ = (α − β)/(1 − S).

For the manuscript's numbers,

E₊ = (0 − 1)/(1.2) = −0.83 eV,

E₋ = (0 + 1)/(0.8) = +1.25 eV.

The denominators are where the normalisation enters. The squared norm of a ± b is

⟨a ± b|a ± b⟩ = 1 + 1 ± 2S = 2(1 ± S),

while its energy integral is 2(α ± β). In a + b the orbitals add where they overlap, the squared norm exceeds 2, and the energy integral is divided by a larger number. In a − b they cancel there, the squared norm falls below 2, and the energy integral is divided by a smaller one.

The trace argument can now be repaired. The sum of the levels is the trace of the inverse overlap matrix times the Hamiltonian matrix. The inverse overlap matrix has diagonal elements 1/(1 − S²) and off-diagonal elements −S/(1 − S²), so each diagonal element of the product is (α − βS)/(1 − S²), and

E₊ + E₋ = 2(α − βS)/(1 − S²).

With α = 0 this is 2 × 0.2/0.96 = 0.42 eV, which agrees with 1.25 − 0.83. It is not zero.

**Which coupling is −1 eV?**

To measure the shifts from the on-site energy, subtract α from each level:

E₊ − α = [α + β − α(1 + S)]/(1 + S) = (β − αS)/(1 + S)

E₋ − α = [α − β − α(1 − S)]/(1 − S) = −(β − αS)/(1 − S)

Both contain the same reduced coupling,

g = β − αS.

For g < 0 the bonding level lies |g|/(1 + S) below α and the antibonding level |g|/(1 − S) above it. The upward shift exceeds the downward one by the factor (1 + S)/(1 − S), which is 1.5 for S = 0.2. At fixed g, the limit S → 0 restores the symmetric pair α ± |g|. To first order in S the two shifts are |g|(1 − S) down and |g|(1 + S) up.

The signs matter. Reversing the phase of b changes the signs of β, S and g together and merely exchanges the labels of the levels. If g were positive while S is positive, a + b would be the upper level, and the lower level would have the larger shift. The statement "the antibonding level moves more" therefore requires g and S to have opposite signs.

The value of the coupling also depends on the energy zero, which the manuscript places at the on-site energy. Adding a constant c to H changes α to α + c, but it also changes β to β + cS, because ⟨a|c|b⟩ = cS. The reduced coupling is unaffected:

(β + cS) − (α + c)S = β − αS.

Suppose the zero is moved so that α = −5 eV. The coupling must then become −1 − 5 × 0.2 = −2 eV, and the levels are −5.83 and −3.75 eV, the same pair shifted by −5 eV. If −1 eV were kept instead, g would be −1 + 5 × 0.2 = 0 and both levels would fall at −5 eV, with no splitting at all. The coupling of −1 eV belongs to the zero placed at α.

**Can the symmetry be recovered in another basis?**

It can, about a different energy. Symmetric orthogonalisation replaces the Hamiltonian matrix **H** by **S**^(−1/2) **H** **S**^(−1/2), where **S** is the overlap matrix. Both matrices have the eigenvectors (1, ±1)/√2, so the new matrix has these eigenvectors too, with eigenvalues E₊ and E₋. A symmetric two-by-two matrix with these eigenvectors has the mean of its eigenvalues on the diagonal and half their difference off it:

α′ = (E₊ + E₋)/2 = α + (g/2)[1/(1 + S) − 1/(1 − S)] = α − gS/(1 − S²)

t = (E₊ − E₋)/2 = (g/2)[1/(1 + S) + 1/(1 − S)] = g/(1 − S²)

Here α′ = 0.21 eV and t = −1.04 eV. The levels α′ ± |t| are symmetric about α′, as the mean of any two numbers lies midway between them. An orthogonal model is legitimate, but its on-site energy is no longer that of the original orbital. The manuscript combines the old on-site energy with the level formula of the orthogonal model.

**Consequences for filling the levels**

Adding orbital energies relative to α gives, for two, three and four electrons,

Δ₂ = 2g/(1 + S)

Δ₃ = 2g/(1 + S) − g/(1 − S) = g[2(1 − S) − (1 + S)]/(1 − S²) = g(1 − 3S)/(1 − S²)

Δ₄ = 2g/(1 + S) − 2g/(1 − S) = −4gS/(1 − S²)

The example gives −1.67, −0.42 and +0.83 eV. Filling both levels with four electrons thus costs energy in this orbital-sum picture, contrary to the manuscript's claim of zero cost. Three electrons still gain energy, but the gain vanishes at S = 1/3 and becomes a cost beyond it. These are sums of orbital energies, not total energies: they omit the repulsion between the nuclei and do not count the repulsion between electrons correctly.

The opposite limit, S → 1, needs care. At fixed g the antibonding level would rise without bound. But when b approaches a, β approaches α and αS approaches α, so g itself tends to zero. The limit of g/(1 − S) then depends on the actual orbitals and cannot be found by holding g constant.

**Are the parameters reasonable for silicon?**

A computed stand-in gives a scale. Two SiH3 radicals, with Si–H lengths of 0.148 nm and tetrahedral angles, face each other, and each supplies its singly occupied orbital. These orbitals overlap by 0.2 at a Si–Si distance of 0.396 nm. The spin-restricted PBE/6-31G* Kohn–Sham operator of the pair gives α = −4.73 eV and β = −1.74 eV, so

g = −1.735 + 4.731 × 0.2 = −0.79 eV.

The round value of −1 eV is of the right size, though about a quarter larger in magnitude. The raw coupling of −1.74 eV would have been misleading. Relative to α, the two-orbital levels are −0.66 and +0.99 eV. Diagonalising the same operator in the full basis gives −0.59 and +0.96 eV, so mixing with the other orbitals moves the levels by less than 0.1 eV and leaves the upward shift larger. The last digits depend on the basis. With the larger def2-TZVP basis, the distance for an overlap of 0.2 grows by 0.003 nm, α falls by 0.08 eV, g changes by about 0.01 eV, and the full-basis levels relative to α move by up to 0.05 eV.

The reference level must be chosen with care. The singly occupied orbital of an isolated SiH3 radical, in a restricted open-shell calculation with the same functional and basis, has a spin-up energy of −5.39 eV and a spin-down energy of −3.47 eV. Their mean, which is the level this restricted open-shell scheme assigns to the orbital, is −4.43 eV, or 0.30 eV above α; with the def2-TZVP basis the mean falls by 0.05 eV. Measured from there, the two-orbital levels lie 0.96 eV down and 0.68 eV up, which seems to reverse the inequality. Most of the 0.30 eV, however, comes from an unequal treatment of spin: the exchange–correlation potential is spin-polarised for the radical but not for the pair. Evaluating the radical's orbital with the unpolarised potential of the same total density lowers its energy by 0.23 eV, to only 0.07 eV above α. From that reference the levels lie 0.73 eV down and 0.91 eV up, and the upward shift is again the larger. With the def2-TZVP basis these last three values change by up to 0.04 eV, and the upward shift remains the larger. A fragment level should be compared with the levels of the pair only when both are computed with the same treatment of spin. Even then, the inequality derived above concerns the on-site energy within the pair, not the level of a separate fragment.

In SiO2, the silicon atoms on either side of an oxygen atom are roughly 0.3 nm apart, and at a neutral oxygen vacancy they draw closer. A distance of 0.40 nm therefore represents a strongly stretched pair, not a typical relaxed neutral vacancy. With the orbitals held fixed, the overlap of the stand-in is about 0.42 at 0.30 nm and 0.52 at 0.25 nm, beyond the threshold S = 1/3, so at such distances the three-electron orbital sum is a cost, not a gain. Moving the silicon atoms of the stand-in 0.01 nm closer raises S to 0.22 and takes its levels to −0.71 and +1.12 eV from their new on-site energy. The antibonding shift grows by 0.13 eV, so relaxation over several hundredths of a nanometre cannot be ignored. The stand-in also replaces the oxide network by hydrogen, and its functional and basis are approximate.

**What the two-level picture leaves out**

Disorder makes the sites inequivalent. With on-site energies ∓Δ/2 the determinant condition becomes

E² − Δ²/4 = (β − ES)².

The mismatch enters as its square, so its sign is immaterial. A rough mismatch of 0.3 eV moves the levels to −0.84 and +1.26 eV, a change of about 0.01 eV. An oxide field of 5 MV/cm, or 0.5 V/nm, directed along the pair produces a smaller mismatch: with orbital centroids about 0.31 nm apart it is 0.16 eV, and the levels move by about 0.003 eV.

Electron repulsion is far more important. For the orthogonalised SiH3 orbitals, the bare repulsion is 10.7 eV for two electrons on the same site and 4.8 eV for electrons on different sites. Dividing the difference by a rough optical dielectric constant of 2.1 gives U = 2.8 eV. Consider two electrons of opposite spin in a two-site model with this U and the round parameters. The singlet with one electron on each site has energy 2α′. The even combination of the two doubly occupied sites has energy 2α′ + U. Each state is a sum of two configurations with factors 1/√2, and four hopping terms t connect them, so their coupling is 4t/2 = 2t. The lower eigenvalue is

E = 2α′ + U/2 − √(U²/4 + 4t²) = −0.69 eV.

Placing both electrons in the bonding orbital instead gives 2E₊ + U/2 = −0.26 eV. Correlation therefore lowers the energy by 0.43 eV, about a fifth of the level splitting. In this model the triplet, with one electron fixed on each site, lies at 2α′ = 0.42 eV, only 1.11 eV above the ground state. The orbital splitting of 2.08 eV must not be read as an excitation energy, nor the two levels as charge-transition levels. The gap of 1.11 eV also depends on the screening, which a bulk dielectric constant may overstate at atomic distances. With no screening at all, U would be 5.9 eV and the gap 0.66 eV. At 398 K, where kT is 0.034 eV, these gaps are about 32 and 19 kT, so thermal excitation is negligible in this model either way.

Finally, the host matters. The splitting of 2.08 eV exceeds the silicon gap of roughly 1.1 eV, so both levels cannot lie inside that gap, and coupling to the bands would have to be included. The SiO2 gap, roughly 9 eV, is wide enough for both, although its width alone does not fix their positions.

**Required revision**

The authors should replace ±1 eV by −0.83 and +1.25 eV, state that −1 eV is the coupling with the energy zero at the on-site energy of the pair, and withdraw the claim that four electrons cost nothing. Any comparison with measured defect levels needs total-energy differences that include repulsion and relaxation. The numerical output below lists the main values used here.

Calculated quantities

```
ROUND-PARAMETER PAIR
on-site energy, coupling: 0.000, -1.000 eV
overlap: 0.200
bonding, antibonding level: -0.8333, 1.2500 eV
levels with overlap set to zero: -1.000, 1.000 eV
upward shift / downward shift: 1.500
splitting: 2.0833 eV
orthogonalised on-site energy, coupling: 0.2083, -1.0417 eV
energy zero moved: new on-site energy: -5.000 eV
correctly moved coupling: -2.000 eV
levels, coupling moved too: -5.8333, -3.7500 eV
levels, coupling wrongly kept: -5.0000, -5.0000 eV
orbital-energy sums, 1 to 4 electrons: -0.8333, -1.6667, -0.4167, 0.8333 eV
overlap where 3-electron sum is zero: 0.3333
FACING SiH3 PAIR, PBE/6-31G*
Si-H length used: 0.148 nm
Si-Si distance for overlap 0.2: 0.3962 nm
on-site energy, raw coupling: -4.731, -1.735 eV
reduced coupling: -0.789 eV
two-orbital levels from on-site energy: -0.657, 0.986 eV
full-basis levels from on-site energy: -0.592, 0.963 eV
weight of two-orbital states in them: 0.992, 0.994
isolated-radical orbital energy (ROKS): -4.429 eV
SIZE OF NEGLECTED EFFECTS
overlap with Si atoms 0.01 nm closer: 0.219
SiH3-pair levels then, from on-site energy: -0.714, 1.115 eV
oxide field (rough input): 5.0 MV/cm
separation of orbital centroids: 0.312 nm
site difference from field: 0.156 eV
round-parameter levels in field: -0.8364, 1.2530 eV
site mismatch (rough input): 0.300 eV
round-parameter levels with mismatch: -0.8445, 1.2612 eV
bare repulsion, same site, other site: 10.727, 4.834 eV
optical dielectric constant (rough input): 2.1
screened repulsion difference: 2.806 eV
two-electron energy, mean field: -0.263 eV
two-electron energy, two-site model: -0.692 eV
correlation energy: -0.428 eV
temperature: 398 K
thermal energy kT: 0.0343 eV
Boltzmann factor of splitting: 4.2e-27
gaps of Si, SiO2 (rough inputs): 1.1, 9.0 eV
```
